Back-interface traps and the subthreshold swing of a fully depleted film

The result and the assumption to examine

Interface traps stretch the capacitance–voltage curve of a gated silicon surface and raise its subthreshold swing S:

S = ln 10 · (kT/q) · [1 + (Cs + q²Dit)/Cox].

All capacitances are per unit area. Cox belongs to the gate oxide, Cs to the silicon seen from the gated surface, and Dit is the trap density per unit area and energy. The formula contains one trap density, that of the gated interface. A fully depleted silicon-on-insulator film has a second interface, where it meets the buried oxide. The assumption studied here is that this back interface holds no traps that change their charge during the gate sweep.

Premises and conventions

The depth x runs from the front interface, x = 0, to the back interface, x = t. The potentials there are ψ₁ and ψ₂, measured from neutral silicon of the film's doping whose Fermi level equals that of the source. Fields count as positive when they point from the front to the back.

The film has a uniform acceptor density N, fully ionized and fully depleted, and its mobile charge is left out of the charge balance. The gates are ideal conductors, and the back gate stays at a fixed voltage Vb. The drain voltage is small, so one electron Fermi level serves both interfaces. The sweep is slow enough for all traps to follow. The current flows at the front surface and is proportional to exp(qψ₁/kT).

Step 1. How much charge does a trap distribution take up?

Predict: when the potential at an interface rises, does its trapped charge become more positive or more negative?

Measure the trap energy e from the intrinsic level at the interface, and let μ be the Fermi energy measured from that level at ψ = 0. With degeneracy factor 1, the occupancy is

f = 1/{1 + exp[(e − μ − qψ)/kT]}.

A rise in ψ fills more traps with electrons, so the charge becomes more negative. For a density uniform in energy, with filled states at the bottom of the trap distribution and empty states at the top, the number of trapped electrons grows by qDit per unit of potential. Hence

dQit/dψ = −q²Dit.

Donor-like and acceptor-like traps differ in charge by a constant, which drops out of this derivative. Write C₁ = q²Dit1 for the front interface and C₂ = q²Dit2 for the back interface.

Step 2. Where does the assumption enter?

Gauss's law at the front interface gives

Vg = φms + ψ₁ − (Qs + Qit1 + Qf1)/Cox, with Qs = −εE₁.

Here φms is the work function difference in volts, Qf1 is fixed charge, ε is the permittivity of silicon, and E₁ is the field just inside the film. Differentiation gives

dVg/dψ₁ = 1 + (Cs + C₁)/Cox, with Cs = d(εE₁)/dψ₁.

Since a decade of current requires ψ₁ to rise by ln 10 · kT/q, multiplying by this amount gives the swing formula.

Predict: the back traps are missing from the front balance. Through which term can they still act?

They can act through Cs. The field E₁ depends on ψ₂ as well as on ψ₁, and charge at the back interface changes ψ₂. The assumption therefore enters when Cs is evaluated.

Step 3. The silicon capacitance without back traps

In the depleted film Poisson's equation reads d²ψ/dx² = qN/ε. Its solution through ψ₁ and ψ₂ is a parabola, whose slopes at the two ends give

εE₁ = Csi(ψ₁ − ψ₂) + qNt/2,
εE₂ = Csi(ψ₁ − ψ₂) − qNt/2,

with Csi = ε/t. The doping terms are constant as long as the film remains fully depleted.

Gauss's law at the back interface reads

Cbox(ψ₂ − Vb + φmb) = εE₂ + Qit2 + Qf2,

where Cbox is the buried-oxide capacitance, φmb the work function difference of the back gate and Qf2 fixed charge.

Predict: with Qit2 constant, what fraction of a change in ψ₁ reaches the back interface?

Differentiation gives Cbox dψ₂ = Csi(dψ₁ − dψ₂), so

dψ₂/dψ₁ = r, with r = Csi/(Csi + Cbox).

The film and the buried oxide form a capacitive divider. The silicon term is then their series combination:

Cs0 = Csi(1 − r) = Csi·Cbox/(Csi + Cbox).

Inserting Cs0 into the swing formula gives the front-trap result S₀.

Step 4. Drop the assumption

Now let the back traps respond, with C₂ small compared with Csi + Cbox.

Predict: will their capacitance enter Cs with weight 1, r or r²?

Follow a small rise δψ₁ through the film in three moves.

First, the back potential rises by r·δψ₁. To first order in C₂, the back traps take up the charge

δQit2 = −C₂·r·δψ₁.

Second, hold ψ₁ at its new value and let this charge act. The back balance gives a further change in ψ₂ equal to δQit2/(Csi + Cbox).

Third, this change in ψ₂ alters the front displacement εE₁ by −Csi·δQit2/(Csi + Cbox) = −r·δQit2. Substituting the trapped charge gives +r²·C₂·δψ₁.

The weight is therefore r². One factor r carries the potential to the back interface, and the other carries the effect of the trapped charge to the front. The first correction is

δCs = r²·q²Dit2,
δS = ln 10 · (kT/q) · r²·q²Dit2/Cox.

The correction is positive: responsive back traps increase the swing.

Step 5. Keep all orders in the back-trap density

Predict: does the first correction overstate or understate the full change?

Differentiating the back balance with its trap term gives

dψ₂/dψ₁ = Csi/(Csi + Cbox + C₂).

The back traps hold back the very potential that fills them. The full silicon term is

Cs = Csi(Cbox + C₂)/(Csi + Cbox + C₂).

Subtracting Cs0 gives

Cs − Cs0 = r²·C₂/(1 + u), with u = C₂/(Csi + Cbox).

The first correction overstates the full change by the factor 1 + u. The parameter that controls the expansion is thus u, the back-trap capacitance divided by the capacitance that ties the back interface to its surroundings at fixed ψ₁.

Step 6. Put in a device

Take a model transistor at 300 K. The compiled static dielectric constant of silicon is 11.7 (300 K, Ioffe Institute). The other device parameters are assumed:

relative permittivity of both oxides: 4
gate-oxide thickness: 2 nm
film thickness: 10 nm
buried-oxide thickness: 25 nm
front trap density Dit1: 10¹¹ cm⁻² eV⁻¹
back trap density Dit2: 5 × 10¹¹ cm⁻² eV⁻¹

The resulting capacitances per area are:

Cox = 0.0177 F/m²
Csi = 0.0104 F/m²
Cbox = 0.00142 F/m²
C₁ = 1.60 × 10⁻⁴ F/m²
C₂ = 8.01 × 10⁻⁴ F/m²

Predict: the back interface lies behind the whole film. Will its traps add less to the swing than the front traps do?

The divider ratio is r = 0.880, so the weight is r² = 0.774. The front-trap formula gives S₀ = 64.3 mV per decade, of which the front traps contribute 0.539 mV. The first correction from the back traps is

δS = 2.08 mV per decade,

or 3.24 % of S₀. In this model it is more than three times the front-trap contribution, because the larger back density outweighs the factor r².

The full expression gives S = 66.2 mV per decade, an increase of 1.95 mV over S₀. With u = 0.0680, the first correction exceeds this full increase by 6.80 %.

The same comparison for three assumed back densities, with the other parameters unchanged, is:

Dit2 (cm⁻² eV⁻¹) | first correction (mV/decade) | full increase (mV/decade)
10¹¹ | 0.417 | 0.411
5 × 10¹¹ | 2.08 | 1.95
2 × 10¹² | 8.34 | 6.55

The first correction grows in proportion to the density. The full increase grows more slowly, and in the last row the first correction exceeds it by 27.2 %.

Step 7. Carry the correction to the C–V curve

The derivative dVg/dψ₁ also sets the stretch-out. To first order, a change Δψ₁ requires the additional gate voltage

δVg = r²·(C₂/Cox)·Δψ₁.

For a chosen change of 0.3 V, the model gives δVg = 10.5 mV.

The low-frequency gate capacitance follows from the gate charge Cox(Vg − φms − ψ₁):

1/CLF = 1/Cox + 1/(Cs + C₁).

Predict: does a larger Cs raise or lower CLF?

It raises CLF, because enlarging one of two capacitances in series enlarges the combination. The first change is

δCLF = [Cox/(Cox + Cs0 + C₁)]²·r²·C₂.

Step 8. Read the swing backwards

Suppose the full swing of the model is interpreted with the front-trap formula, using the correct Cox and Cs0.

Predict: which trap density will the formula return?

It assigns the entire trap contribution to the front interface and returns

Dapp = Dit1 + r²·Dit2/(1 + u).

For the model device, Dapp = 4.62 × 10¹¹ cm⁻² eV⁻¹, more than four times the front density that was put in. The swing at one fixed back-gate voltage supplies this weighted sum and does not separate its two terms.

A last check

Predict: what happens to the weight r² if the buried oxide is made very thick while the film stays fully depleted?

As Cbox tends to zero, r² tends to 1. To first order, a back trap then adds as much to the swing as a front trap. The assumption of an inert back interface removes the term r²·q²Dit2 from Cs, and under the stated premises restoring that term gives the first correction to both the swing and the stretch-out.